# Logarithmic donor binding when the transverse mass is heavy: verification in Python

```python
"""
Donor with a heavy transverse mass: result under test.
H = -d2/dz2 - beta*(d2/dx2 + d2/dy2) - 2/r, ground energy -w, where
lengths are in longitudinal Bohr radii, energies in longitudinal Rydbergs,
beta = m_l/m_t and L = ln(m_t/m_l).
Claim: w = L^2 - 2 L ln L + O(L), enclosed by K^2 <= w <= Y^2 + 4 L, with
K + ln K = L + ln 2 - gamma - 1          (gamma = Euler's constant)
Y - 2 ln Y = L - 3 ln L + ln 32          (larger root).
The full H is diagonalized in Gaussians exp(-a rho^2 - c z^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import k0e, struve, wrightomega, y0

GAMMA = np.euler_gamma


def lower_root(L):
    return float(np.real(wrightomega(L + np.log(2) - GAMMA - 1)))


def upper_root(L):
    target = L - 3*np.log(L) + np.log(32)
    return brentq(lambda y: y - 2*np.log(y) - target, 2.0, 2*L + 100)


def donor(ratio):
    """Binding, rms rho, rms z and density at the centre, scaled units."""
    beta = 1/ratio
    K = lower_root(np.log(ratio))
    a_set = K/beta * 2.8**np.arange(-2, 9)
    c_set = 0.06*K**2 * 2.8**np.arange(16)
    a, c = [g.ravel() for g in np.meshgrid(a_set, c_set)]
    A, C = a[:, None] + a, c[:, None] + c
    aa, cc = a[:, None]*a, c[:, None]*c
    S = 2*np.sqrt(aa)/A * np.sqrt(2*np.sqrt(cc)/C)
    d = (A - C)/A
    root = np.sqrt(np.maximum(np.abs(d), 1e-30))
    prolate = (np.log1p(root) - 0.5*np.log(C/A))/root
    oblate = np.arctan(root)/root
    F = np.where(d > 0, prolate, oblate)
    F = np.where(np.abs(d) < 1e-10, 1.0, F)
    H = S*(2*cc/C + 4*beta*aa/A - 4*np.sqrt(C/np.pi)*F)
    energy, vec = eigh(H, S, subset_by_index=[0, 0])
    v = vec[:, 0]
    rho_rms = np.sqrt(v @ (S/A) @ v)
    z_rms = np.sqrt(v @ (S/(2*C)) @ v)
    centre = np.sum(v*np.sqrt(2*a/np.pi)*(2*c/np.pi)**0.25)**2
    return -energy[0], rho_rms, z_rms, centre


def line_binding(rho):
    """Binding of -d2/dz2 - 2/sqrt(z^2+rho^2) at fixed rho."""
    c = 0.02 * 2.6**np.arange(22)
    C, cc = c[:, None] + c, c[:, None]*c
    S = np.sqrt(2*np.sqrt(cc)/C)
    H = S*(2*cc/C - 2*np.sqrt(C/np.pi)*k0e(C*rho**2/2))
    return -eigh(H, S, eigvals_only=True, subset_by_index=[0, 0])[0]


def planar_ground(beta, rho, potential):
    """Lowest s level of -beta*Laplacian + potential, logarithmic grid."""
    h = np.log(rho[1]/rho[0])
    diag = 2*beta/(h*rho)**2 + potential
    diag[0] -= beta/(h*rho[0])**2
    off = -beta/(h**2*rho[:-1]*rho[1:])
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


# Isotropic limit: hydrogen must give one Rydberg.
iso = donor(1.0)
assert abs(iso[0] - 1) < 2e-3
print(f"isotropic binding = {iso[0]:.5f} Ry_l")

# Integral inequality, and closed form of the same integral.
for p, rho in [(1.0, 0.01), (5.0, 0.1), (2.0, 1.0)]:
    direct = quad(lambda t: np.exp(-p*rho*np.sinh(t)), 0, 15)[0]
    closed = np.pi/2*(struve(0, p*rho) - y0(p*rho))
    assert abs(direct - closed) < 1e-7
    assert direct >= np.log(2/(p*rho)) - GAMMA

# Energy of the product trial state by quadrature.
trial_ratio = 1e3
K = lower_root(np.log(trial_ratio))
b = np.sqrt(1/(2*K*trial_ratio))


def weighted_inverse_r(t):
    x = 2*K*b*np.sqrt(t)
    return np.exp(-t)*2*K*np.pi/2*(struve(0, x) - y0(x))


mean_inv_r = quad(weighted_inverse_r, 0, 1, limit=200)[0]
mean_inv_r += quad(weighted_inverse_r, 1, 40, limit=200)[0]
trial_binding = -(K**2 + 1/(trial_ratio*b**2) - 2*mean_inv_r)
assert K**2 <= trial_binding <= donor(trial_ratio)[0]
print(f"mass ratio 1000: K = {K:.4f}, K^2 = {K**2:.3f} Ry_l")
print(f"  trial-state binding = {trial_binding:.3f} Ry_l")

# One-dimensional bound at fixed rho, for several cut-off lengths R.
for rho in [1e-3, 1e-2, 0.1, 1.0]:
    for R in [0.05, 0.2, 1.0, 5.0]:
        assert line_binding(rho) <= 2/R + 4*np.arcsinh(R/rho)**2
line_value = line_binding(0.01)
line_bound = min(2/R + 4*np.arcsinh(R/0.01)**2
                 for R in np.geomspace(0.02, 5, 400))
print(f"line binding at rho=0.01 a_l: {line_value:.3f} Ry_l")
print(f"  its bound at the best R: {line_bound:.3f} Ry_l")

# Planar Coulomb ground energy, expected -a^2 for potential -a/rho.
grid = np.geomspace(1e-4, 20, 500)
for a in [1.0, 2.0]:
    assert abs(planar_ground(1.0, grid, -a/grid)/a**2 + 1) < 5e-3

# Maximization behind the upper bound, by direct scan.
for L in [5.0, 20.0, 69.0, 300.0]:
    y = np.linspace(0, L + 10, 200001)
    slope_term = np.sqrt(2*L)*L*0.5*(np.exp(y - L/2) - np.exp(-y - L/2))
    assert np.max(4*y**2 - slope_term) <= upper_root(L)**2
    if L >= 32:
        assert upper_root(L) <= L - np.log(L) + np.log(32)

# Frozen-rho operator: rigorous upper limit on the binding.
for ratio in [1e3, 1e6]:
    length = np.sqrt(1/(4*ratio*lower_root(np.log(ratio))))
    grid = length*np.geomspace(1e-3, 20, 320)
    pot = -np.array([line_binding(r) for r in grid])
    frozen = -planar_ground(1/ratio, grid, pot)
    full = donor(ratio)[0]
    assert full <= frozen + 1e-3*full
    if ratio == 1e6:
        assert frozen < 1.1*full
    print(f"ratio {ratio:.0e}: full {full:.3f}, frozen-rho limit "
          f"{frozen:.3f} Ry_l")

# Full problem against both bounds and the leading law.
print("ratio | L | K^2 | w | Y^2+4L | L^2 | w/L^2 | slope")
print("  (energies in Ry_l; slope = d sqrt(w)/dL over one decade)")
slopes, quotients = [], []
for ratio in [1e1, 1e2, 1e3, 1e4, 1e6, 1e12, 1e30]:
    L = np.log(ratio)
    w = donor(ratio)[0]
    w_next = donor(10*ratio)[0]
    slope = (np.sqrt(w_next) - np.sqrt(w))/np.log(10)
    low, high = lower_root(L)**2, upper_root(L)**2 + 4*L
    assert low <= w <= high
    slopes.append(slope)
    quotients.append(w/L**2)
    print(f"{ratio:.0e} | {L:.3f} | {low:.3f} | {w:.3f} | {high:.2f} | "
          f"{L**2:.3f} | {w/L**2:.4f} | {slope:.4f}")
assert slopes[-3] < slopes[-2] < slopes[-1]
assert abs(slopes[-1] - 1) < 0.03
assert quotients[-3] < quotients[-2] < quotients[-1] < 1

# Both bounds share the second term: scaled remainders stay bounded.
for L in [1e2, 1e4, 1e6]:
    two_terms = L**2 - 2*L*np.log(L)
    low_rest = (lower_root(L)**2 - two_terms)/L
    high_rest = (upper_root(L)**2 + 4*L - two_terms)/L
    assert -3 < low_rest < high_rest < 12
    print(f"L={L:.0e}: (bound-L^2+2L lnL)/L = {low_rest:.3f}, "
          f"{high_rest:.3f}")

# Example: rough values typical of 4H-SiC, z along the c axis.
m_c, m_heavy, m_light, permittivity = 0.33, 0.58, 0.31, 10.0
lattice_nm, core_nm, temperature = 0.31, 0.10, 300.0
other_permittivity = 9.7
rydberg_eV = const.physical_constants[
    'Rydberg constant times hc in eV'][0]
bohr_nm = const.physical_constants['Bohr radius'][0]*1e9
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9       # eV nm
Ry_meV = 1e3*rydberg_eV*m_c/permittivity**2
a_nm = bohr_nm*permittivity/m_c
m_plane = 2/(1/m_heavy + 1/m_light)
ratio = m_plane/m_c
w, rho_rms, z_rms, centre = donor(ratio)
bind = w*Ry_meV
print(f"inputs: m_c={m_c}, in-plane {m_heavy}, {m_light} m0, "
      f"eps_r={permittivity}")
print(f"Ry_l = {Ry_meV:.2f} meV, a_l = {a_nm:.3f} nm")
print(f"mean in-plane mass = {m_plane:.4f} m0, ratio = {ratio:.4f}")
print(f"binding = {w:.4f} Ry_l = {bind:.2f} meV")
print(f"leading law L^2 = {np.log(ratio)**2*Ry_meV:.2f} meV")
print(f"rms rho = {rho_rms*a_nm:.3f} nm, rms z = {z_rms*a_nm:.3f} nm")

# Mass ratio at which the transverse radius reaches the lattice spacing.
log_limit = brentq(lambda x: donor(np.exp(x))[1]*a_nm - lattice_nm,
                   0.0, np.log(1e4), xtol=1e-4)
w_limit = donor(np.exp(log_limit))[0]
print(f"rms rho = {lattice_nm} nm at mass ratio {np.exp(log_limit):.1f}")
print(f"  binding there = {w_limit*Ry_meV:.1f} meV, "
      f"L^2 law = {log_limit**2*Ry_meV:.1f} meV")
radius_100 = donor(100.0)[1]*a_nm
print(f"  rms rho at mass ratio 100 = {radius_100:.4f} nm")

# Sizes of neglected effects for the same donor. The central-cell term is
# only the first-order integral, which fails at this core radius: the bare
# core is about strong enough to bind an electron by itself, and the true
# shift is far larger.
bind_heavy = donor(m_heavy/m_c)[0]*Ry_meV
assert bind_heavy > bind
eps_shift = bind*((permittivity/other_permittivity)**2 - 1)
core_shift = 1e3*coulomb*(1 - 1/permittivity)*2*np.pi*core_nm**2 \
    * centre/a_nm**3
thermal = 1e3*const.k*temperature/const.e
field = (bind*1e-3)**2/(4*coulomb/permittivity)*10     # MV/cm
radius = coulomb/permittivity/(2*bind*1e-3)
overlap_density = (0.25/radius)**3*1e21                # cm^-3
print(f"in-plane anisotropy: adds 0 to {bind_heavy - bind:.2f} meV")
print(f"eps_r {permittivity} to {other_permittivity}: "
      f"adds {eps_shift:.2f} meV")
print(f"central cell, radius {core_nm} nm: first order (fails here) "
      f"{core_shift:.1f} meV")
print(f"thermal energy at {temperature:.0f} K = {thermal:.2f} meV")
print(f"over-barrier ionizing field = {field:.4f} MV/cm")
print(f"donor-overlap density = {overlap_density:.2e} cm^-3")
print("tests ok")
```

Printed output:

```
isotropic binding = 0.99999 Ry_l
mass ratio 1000: K = 4.5160, K^2 = 20.395 Ry_l
  trial-state binding = 21.781 Ry_l
line binding at rho=0.01 a_l: 28.984 Ry_l
  its bound at the best R: 55.700 Ry_l
ratio 1e+03: full 25.108, frozen-rho limit 25.428 Ry_l
ratio 1e+06: full 117.870, frozen-rho limit 118.160 Ry_l
ratio | L | K^2 | w | Y^2+4L | L^2 | w/L^2 | slope
  (energies in Ry_l; slope = d sqrt(w)/dL over one decade)
1e+01 | 2.303 | 1.488 | 3.924 | 61.34 | 5.302 | 0.7401 | 0.5954
1e+02 | 4.605 | 7.400 | 11.235 | 75.06 | 21.208 | 0.5298 | 0.7205
1e+03 | 6.908 | 20.395 | 25.108 | 107.94 | 47.717 | 0.5262 | 0.8017
1e+04 | 9.210 | 41.739 | 47.015 | 152.80 | 84.830 | 0.5542 | 0.8524
1e+06 | 13.816 | 111.791 | 117.870 | 274.07 | 190.868 | 0.6175 | 0.9063
1e+12 | 27.631 | 556.313 | 564.279 | 882.77 | 763.473 | 0.7391 | 0.9571
1e+30 | 69.078 | 4100.362 | 4112.226 | 4939.15 | 4771.708 | 0.8618 | 0.9840
L=1e+02: (bound-L^2+2L lnL)/L = -1.361, 10.898
L=1e+04: (bound-L^2+2L lnL)/L = -1.756, 10.932
L=1e+06: (bound-L^2+2L lnL)/L = -1.768, 10.932
inputs: m_c=0.33, in-plane 0.58, 0.31 m0, eps_r=10.0
Ry_l = 44.90 meV, a_l = 1.604 nm
mean in-plane mass = 0.4040 m0, ratio = 1.2244
binding = 1.1430 Ry_l = 51.32 meV
leading law L^2 = 1.84 meV
rms rho = 1.933 nm, rms z = 1.477 nm
rms rho = 0.31 nm at mass ratio 14.4
  binding there = 211.9 meV, L^2 law = 318.7 meV
  rms rho at mass ratio 100 = 0.0838 nm
in-plane anisotropy: adds 0 to 13.42 meV
eps_r 10.0 to 9.7: adds 3.22 meV
central cell, radius 0.1 nm: first order (fails here) 9.3 meV
thermal energy at 300 K = 25.85 meV
over-barrier ionizing field = 0.0457 MV/cm
donor-overlap density = 5.66e+18 cm^-3
tests ok
```
